# A Pearson implant profile with zero skewness and kurtosis 2.5

## Problem

An implanted concentration profile is to be described by four moments. Let $x$ be the depth below the surface, $R_p$ the mean depth of the implanted atoms, and $s=x-R_p$. The normalised profile $f(s)$ has unit area, so that the concentration is $N(x)=\Phi f(x-R_p)$, where $\Phi$ is the dose per unit area. The central moments are

$$\mu_n=\int_{-\infty}^{\infty}s^n f(s)\,ds,\qquad \mu_0=1,\quad \mu_1=0,\quad \mu_2=\sigma^2 .$$

The length $\sigma$ is the straggle. The skewness is $\gamma=\mu_3/\sigma^3$ and the kurtosis is $\beta=\mu_4/\sigma^4$; with this convention a Gaussian has $\beta=3$. The profile obeys the Pearson equation

$$(b_0+b_1s+b_2s^2)\,\frac{df}{ds}=(s-a)f, \tag{1}$$

with constants $a,b_0,b_1,b_2$ fixed by the moments.

For $\gamma=0$ and $\beta=2.5$:

1. Find the non-negative, normalised solution on the whole line, and decide where it differs from zero.
2. Decide whether it can represent an extended tail, such as the one left by channelled ions.
3. Find the deep junction for $R_p=260$ nm, $\sigma=80$ nm, $\Phi=10^{14}$ cm$^{-2}$ and a uniform background of opposite doping $N_B=10^{15}$ cm$^{-3}$.

The lengths are rough values for phosphorus implanted into silicon at about 200 keV. The skewness and kurtosis are imposed by the problem and are not phosphorus data. The junction meant here is the metallurgical one, where $N=N_B$, with all implanted atoms counted as donors.

## A first estimate by scaling

The mean depth only sets the origin of $s$, so the straggle is the only given length that can fix the width of the profile. If the profile ends at a distance $L$ from its mean, then $L=c\,\sigma$, with a pure number $c$ that depends on the shape. That the profile ends at all is an assumption at this point.

A bound on $c$ follows at once. If $|s|\le L$ wherever $f\ne0$, then $s^4\le L^2s^2$ there, so $\mu_4\le L^2\mu_2$. Division by $\sigma^4$ gives $\beta\le L^2/\sigma^2$, or $L\ge\sqrt{2.5}\,\sigma=1.58\,\sigma$.

For an estimate, take a simple bounded shape of about the right kurtosis. A symmetric triangle, $f=(1-|s|/L)/L$, has the even moments

$$\mu_n=2L^n\int_0^1u^n(1-u)\,du=\frac{2L^n}{(n+1)(n+2)} .$$

Hence $\mu_2=L^2/6$ and $\mu_4=L^4/15$, and the kurtosis is $36/15=2.4$, close to the required 2.5. The triangle therefore suggests

$$L\approx\sqrt6\,\sigma=2.45\,\sigma .$$

For the example this is 196 nm, which puts the deep end at $260+196=456$ nm. The triangle's peak is $\Phi/L=10^{14}/(1.96\times10^{-5})=5.1\times10^{18}$ cm$^{-3}$. The background is a fraction $2\times10^{-4}$ of this, so on a straight flank the junction lies within 0.1 nm of the end. The estimated junction depth is thus 456 nm.

## Exact solution

### The coefficients

Multiply (1) by $s^n$ and integrate over all $s$. On the left, integrate by parts and assume that $s^n(b_0+b_1s+b_2s^2)f$ vanishes at the ends of the profile; the solution must later confirm this. Since

$$\frac{d}{ds}\left[b_0s^n+b_1s^{n+1}+b_2s^{n+2}\right]=nb_0s^{n-1}+(n+1)b_1s^n+(n+2)b_2s^{n+1},$$

the result is

$$-nb_0\mu_{n-1}-(n+1)b_1\mu_n-(n+2)b_2\mu_{n+1}=\mu_{n+1}-a\mu_n . \tag{2}$$

Four unknowns need four relations. With $\mu_1=\mu_3=0$, they are

- $n=0$: $-b_1=-a$;
- $n=1$: $-b_0-3b_2\sigma^2=\sigma^2$;
- $n=2$: $-3b_1\sigma^2=-a\sigma^2$;
- $n=3$: $-3b_0\sigma^2-5b_2\beta\sigma^4=\beta\sigma^4$.

The first and third give $b_1=a$ and $3b_1=a$, so $a=b_1=0$. The second gives $b_0=-\sigma^2(1+3b_2)$. Insert this in the fourth and divide by $\sigma^4$:

$$3+9b_2-5\beta b_2=\beta\quad\Longrightarrow\quad b_2=\frac{3-\beta}{5\beta-9},\qquad b_0=-\frac{2\beta\sigma^2}{5\beta-9}. \tag{3}$$

For $\beta=2.5$ the common denominator is 3.5, so $b_2=0.5/3.5=1/7$ and $b_0=-5\sigma^2/3.5=-10\sigma^2/7$. After multiplication by 7, equation (1) becomes

$$(s^2-10\sigma^2)\,\frac{df}{ds}=7sf. \tag{4}$$

### Integration in three intervals

The factor multiplying the derivative vanishes at $s=\pm L$, where now $L=\sqrt{10}\,\sigma$. The equation must be integrated separately on each side of these points. Wherever $f>0$,

$$\frac{d\ln f}{ds}=\frac{7s}{s^2-10\sigma^2}
\quad\Longrightarrow\quad
\ln f=\frac72\ln|s^2-10\sigma^2|+\text{constant},$$

because the derivative of $s^2-10\sigma^2$ is $2s$. The constant may differ from one interval to the next:

$$f=\begin{cases}K\,(1-s^2/L^2)^{7/2}, & |s|<L,\\[2pt] C_\pm\,(s^2-L^2)^{7/2}, & \pm s>L.\end{cases}$$

The differential equation alone does not set $C_\pm$ to zero. The outer branches are genuine solutions of (4), but they grow as $|s|^7$ at large distance. Between $3.3\,\sigma$ and $6\,\sigma$ such a branch rises by a factor of $1.3\times10^5$. A positive $C_+$ or $C_-$ would make the area infinite, and a negative one would make the concentration negative. Both constants must therefore be zero: the profile vanishes identically for $|s|>L=3.16\,\sigma$.

The pieces join smoothly enough for (4) to hold at the edge as well. At a small distance $\epsilon$ inside it, $1-s^2/L^2\approx2\epsilon/L$, so $f\propto\epsilon^{7/2}$ and its $n$th derivative varies as $\epsilon^{7/2-n}$. The first three derivatives go to zero, matching the zero solution outside, while the fourth diverges. Since $f$ itself vanishes at both ends, so do the boundary terms dropped in deriving (2).

### Normalisation and moments

With $s=Lu$ and then $u=\sin\theta$, the area is $KLJ_8$, where

$$J_m=\int_{-\pi/2}^{\pi/2}\cos^m\theta\,d\theta,\qquad J_m=\frac{m-1}{m}J_{m-2},\qquad J_0=\pi .$$

The recursion follows from integrating $\cos^{m-1}\theta\,\cos\theta$ by parts and replacing $\sin^2\theta$ by $1-\cos^2\theta$. It gives

$$J_8=\frac78\cdot\frac56\cdot\frac34\cdot\frac12\,\pi=\frac{35\pi}{128}.$$

Unit area requires $K=1/(LJ_8)$, and the solution is

$$\boxed{f(s)=\frac{128}{35\pi\sqrt{10}\,\sigma}\left(1-\frac{s^2}{10\sigma^2}\right)^{7/2}\ \text{for }|s|<\sqrt{10}\,\sigma,\qquad f=0\ \text{otherwise.}} \tag{5}$$

The peak is $K=0.3681/\sigma$.

The moments can now be checked on the solution itself. Since $u^2=1-\cos^2\theta$,

$$\langle u^2\rangle=1-\frac{J_{10}}{J_8}=1-\frac9{10}=\frac1{10},$$

$$\langle u^4\rangle=1-2\cdot\frac9{10}+\frac{11}{12}\cdot\frac9{10}=\frac1{40}.$$

Multiplication by $L^2=10\sigma^2$ and $L^4=100\sigma^4$ gives $\mu_2=\sigma^2$ and $\mu_4=2.5\,\sigma^4$, as required. The odd moments vanish by symmetry.

### Why there is no extended tail

A tail can be described by its local decay length, the distance over which the concentration would fall by a factor $e$ if the present logarithmic slope persisted. For $0<s<L$, equation (4) gives

$$\lambda(s)=-\frac{f}{df/ds}=\frac{10\sigma^2-s^2}{7s}. \tag{6}$$

An exponential tail has a constant $\lambda$. Here $\lambda$ decreases with depth and reaches zero at the edge. With $\sigma=80$ nm it is 103 nm at one straggle from the mean, 34 nm at two and 3.8 nm at three. A Gaussian has $\lambda=\sigma^2/s$, which is still 27 nm at three straggles.

Raising the dose does not help, because it multiplies zero by a larger number. Raising $\sigma$ moves the edge, but it stretches the core in proportion. To reach a depth of 775 nm with $R_p$ held at 260 nm, the straggle would have to be at least $515/3.162=163$ nm, about twice its given value. The peak would fall by the same factor, and the shallow end of the profile, with about 6% of the dose, would lie above the surface.

The sharp end is a consequence of the Pearson equation together with the moments, not of the moments alone. Consider a uniform distribution, with kurtosis 1.8, mixed with a Gaussian of the same mean and variance. If the Gaussian has weight $w$, the kurtosis is $1.8(1-w)+3w=1.8+1.2w$. The choice $w=7/12$ gives 2.5 with zero skewness, yet this mixture extends to infinity. Four moments do not determine a tail; the assumed equation supplies the rest.

### Neighbouring values of the kurtosis

Keep $\gamma=0$ and let $\beta$ vary. From (3), the zeros of $b_0+b_2s^2$ lie at $\pm L$, and integration gives the exponent $m=1/(2b_2)$:

$$f\propto\left(1-\frac{s^2}{L^2}\right)^m,\qquad L=\sigma\sqrt{\frac{2\beta}{3-\beta}},\qquad m=\frac{5\beta-9}{2(3-\beta)} . \tag{7}$$

For $9/5<\beta<3$ the exponent is positive and the profile falls to zero at a finite edge. As $\beta\to9/5$ the exponent goes to zero and the profile becomes uniform, with $L=\sqrt3\,\sigma$.

The opposite limit is the Gaussian. As $\beta\to3$ both $L$ and $m$ diverge, but $m/L^2=(5\beta-9)/(4\beta\sigma^2)$ tends to $1/(2\sigma^2)$. Therefore $(1-s^2/L^2)^m\to e^{-s^2/2\sigma^2}$ at fixed $s$. The edge recedes slowly at first: it is at $3.16\,\sigma$ for $\beta=2.5$, $7.6\,\sigma$ for 2.9 and $24\,\sigma$ for 2.99.

For $\beta>3$, $b_0$ and $b_2$ are both negative, so the denominator has no real zero and the profile has no edge. At large distance $d\ln f/ds\to1/(b_2s)$, so

$$f\propto|s|^{-p},\qquad p=\frac{5\beta-9}{\beta-3}=5+\frac6{\beta-3}.$$

Since $p>5$, the fourth moment is finite, as the construction requires. This is an extended tail, but a power law, whose decay length $s/p$ grows with depth. A symmetric Pearson profile can thus have a tail when $\beta>3$, though not an exponential one.

### The junction

Let $N_0=K\Phi$ be the peak concentration. Setting $N_0(1-s^2/L^2)^{7/2}=N_B$ and taking the power $2/7$ gives, on the deep side,

$$s_j=L\sqrt{1-\left(\frac{N_B}{N_0}\right)^{2/7}},\qquad x_j=R_p+s_j . \tag{8}$$

In the example $\sigma=8.0\times10^{-6}$ cm, so

$$N_0=\frac{0.3681\times10^{14}}{8.0\times10^{-6}}=4.60\times10^{18}\ \text{cm}^{-3}.$$

Then $N_B/N_0=2.17\times10^{-4}$, and its power $2/7$ is 0.0898. With $L=253.0$ nm,

$$x_j=260+253.0\sqrt{1-0.0898}=501\ \text{nm}=0.501\ \mu\text{m}.$$

The profile itself ends at 513 nm. Its shallow edge is at 7 nm, so the whole distribution fits inside the silicon and no dose is cut off by the surface.

For a weak background the square root in (8) can be expanded, which gives the distance from junction to edge:

$$L-s_j\approx\frac L2\left(\frac{N_B}{N_0}\right)^{2/7}. \tag{9}$$

A background 100 times weaker reduces this distance by a factor of about $100^{2/7}=3.7$. At $N_B=10^{13}$ cm$^{-3}$ the junction is accordingly at 510 nm, only about 9 nm deeper than before. A Gaussian with the same dose, mean and straggle puts the two junctions at 590 nm and 670 nm, 80 nm apart.

The two shapes differ little at the peak, where the Gaussian has $4.99\times10^{18}$ cm$^{-3}$. At the Pearson edge, however, the Gaussian still has $3.4\times10^{16}$ cm$^{-3}$, 34 times the background. The fraction of the dose deeper than three straggles is $4.3\times10^{-6}$ for the Pearson profile and $1.35\times10^{-3}$ for the Gaussian. Both fractions are small on the scale of the dose, but the junction is set by concentrations thousands of times below the peak, where the difference matters.

## Comparison of the estimate with the solution

The scaling $L=c\,\sigma$ is confirmed, with $c=\sqrt{10}=3.16$ in place of the triangle's 2.45. The estimate of the edge distance is 23% below the exact one. The junction depth is estimated as 456 nm instead of 501 nm, an error of 9% relative to the solution; it looks smaller mainly because the known mean depth is included in both numbers. The triangle's peak is 11% too high.

Part of the error in the edge comes from the triangle's kurtosis, 2.4 instead of 2.5: by (7), a Pearson profile with kurtosis 2.4 would end at $\sqrt8\,\sigma=2.83\,\sigma$. The rest comes from the way the two shapes end. The triangle meets zero with a finite slope, whereas the Pearson profile goes to zero as the power $7/2$ and carries little dose near its edge. At the triangle's end, $s^2=6\sigma^2$, solution (5) still has the fraction $(1-0.6)^{7/2}=0.040$ of its peak. This is $1.9\times10^{17}$ cm$^{-3}$, nearly 200 times the background. Two shapes that nearly agree in variance and kurtosis can thus end at clearly different depths.

The estimate also had to assume that an edge exists. The integration supplies that fact, through the zeros of the denominator and the rejection of the growing branches.

## The model beside a real implant

In real crystalline silicon some ions can travel along open channels and stop far beyond the main peak. Their share depends on beam alignment, on surface layers and on damage built up during the implant. As an assumed case, let 5% of the dose lie in an exponential starting at $R_p$ with a decay length of 80 nm, and let the other 95% follow (5). Beyond 513 nm the exponential stands alone, and the junction is at

$$260+80\ln\frac{0.05\times10^{14}}{(8.0\times10^{-6})(10^{15})}=260+80\ln625=775\ \text{nm}.$$

This is 274 nm deeper than the single Pearson profile predicts. The sum, with moments taken about its own mean, has kurtosis 3.2 and a small positive skewness of 0.13; a Pearson profile with these values has no edge. Even this small tail therefore carries the distribution out of the class treated here, and a separate tail component is a natural description of it: the edge-free Pearson profile with the same four moments as the sum puts the junction at 654 nm, still 121 nm short of 775 nm.

Annealing removes the sharp edge as well. With a rough intrinsic diffusivity for phosphorus, $D=3.85\exp(-3.66\ \text{eV}/k_BT)$ cm$^2$/s, an anneal of 1800 s at 1200 K has $D=1.6\times10^{-15}$ cm$^2$/s and a spread $\sqrt{2Dt}=24$ nm. For constant $D$ and a surface that lets no dopant escape, the initial profile (5) then gives a junction at 539 nm. A threefold larger $D$, an assumed value that illustrates enhancement by implant damage, gives 584 nm. These shifts of 37 and 83 nm apply without the channelled tail. Neither is an upper bound. Fits to the intrinsic diffusivity differ, and $D=2.5\times10^{-15}$ cm$^2$/s would give 552 nm instead of 539 nm. Transient enhanced diffusion can exceed the factor of three: a rough count of one excess interstitial per implanted ion suggests a factor near 7 for this dose, depth and anneal, and a sevenfold $D$ puts the junction at 647 nm, a shift of 146 nm.

The same anneal changes the surface. Before it, the model leaves the first 19 nm with fewer donors than background acceptors. Afterwards the donor concentration at the surface is $1.2\times10^{16}$ cm$^{-3}$ for the smaller diffusivity, above the background.

The junction also depends on the assumed shape. With the same mean and straggle but $\gamma=-0.3$ and $\beta=3.0$, the Pearson profile, normalised on the whole line, ends at 584 nm instead of 513 nm, while its junction moves by only 12 nm. It is still bounded, although its kurtosis equals that of a Gaussian: the edge formula in (7) holds for zero skewness only. Other shapes can matter more: the Gaussian with the same mean and straggle moves the junction by 89 nm, more than the anneal with $D$ or with $3D$, though less than with $7D$. For the numbers assumed here, the neglected channelled tail is the largest of the corrections considered, while diffusion and the choice of shape can be of similar size. This order depends on the assumed tail: 5% of the dose with a decay length of 40 nm moves the junction by only 44 nm, and 1% with 50 nm by 24 nm, so in a real implant the ranking must be settled from the measured tail and the anneal. The main values behind this comparison are collected in the numerical output below.

## Values computed for the example and the checks

```
coefficients for sigma=1: b0 = -1.428571, b2 = 0.142857
edge / straggle = 3.162278
peak density times straggle = 0.368122
variance = 1.000000, kurtosis = 2.500000
outer branch growth, s = 3.3 to 6 straggles: 1.348e+05
kurtosis 2.00: edge = 2.000 straggles
kurtosis 2.50: edge = 3.162 straggles
kurtosis 2.90: edge = 7.616 straggles
kurtosis 2.99: edge = 24.454 straggles
mean range = 260 nm, straggle = 80 nm
dose = 1.0e+14 cm^-2, background = 1.0e+15 cm^-3
shallow edge = 7.02 nm
deep edge = 512.98 nm
Pearson peak = 4.6015e+18 cm^-3
Gaussian peak = 4.9868e+18 cm^-3
Gaussian at deep edge = 3.360e+16 cm^-3
decay length at 1 straggles = 102.86 nm
decay length at 2 straggles = 34.29 nm
decay length at 3 straggles = 3.81 nm
background 1e+15 cm^-3: junction Pearson 501.4 nm, Gaussian 590.1 nm
background 1e+13 cm^-3: junction Pearson 509.9 nm, Gaussian 669.8 nm
shallow Pearson junction = 18.6 nm
dose fraction deeper than 3 straggles: Pearson 4.269e-06, Gaussian 1.350e-03
assumed tail: fraction 0.05, decay length 80 nm
with tail: junction = 775.0 nm, kurtosis = 3.218
anneal: 1200 K, 1800 s
rough diffusivity: prefactor 3.85 cm^2/s, activation 3.66 eV
diffusivity at anneal = 1.637e-15 cm^2/s
diffusivity x1: spread 24.3 nm, junction 538.8 nm, surface 1.21e+16 cm^-3
diffusivity x3: spread 42.1 nm, junction 584.0 nm, surface 8.22e+16 cm^-3
shape skewness -0.3, kurtosis 3.0: deep edge 584.2 nm, junction 513.5 nm
```
